**Two-subband Fermi energy from total density: numerical test**

For two parabolic subbands of equal mass, the program tests EF = kT ln x with x = 2(e^ν − 1)/(1 + d + S) and S = √[(1 − d)² + 4d e^ν]. Here ν = n/(D kT), d = exp(−Δ/kT), n is the total sheet density, Δ the subband separation, D the density of states of one subband including spin, and EF is measured from the first subband bottom. It asserts that the density recomputed by energy quadrature agrees with the input density, that D agrees with a count of plane waves, and that dn/dEF and dEF/dΔ agree with finite differences. It also asserts the limiting cases, the sign of the rejected root and the failure of the unrationalized root in a cold, dilute gas. For n = 10¹² cm⁻², Δ = 30 meV and mass 0.10 m0, the output gives EF = 23.9, 22.0 and −1.4 meV at 4.2, 77 and 300 K. For a CdTe-like well, further lines estimate how well charge and local-density exchange change the subband separation, and how a third subband and a nonparabolic density of states shift EF. The nonparabolic shift counts energy from the first subband bottom and keeps Δ fixed, so it understates the effect in a real well. The barrier density is a classical thermal estimate that leaves out the tails of the well states. The printed ħ/τ follows from the mobility, so it is a transport scattering rate and can be much smaller than the level broadening. These estimates use rough material parameters and leave out correlation and the wave-vector dependence of exchange.

## Program and output

```python
"""Fermi energy of two equal-mass parabolic subbands from the total density.

Result under test, with energies measured from the first subband bottom:
    EF = kT ln x,  x = 2 (e^nu - 1) / (1 + d + S),
    S = sqrt((1 - d)^2 + 4 d e^nu),
    nu = n/(D kT),  d = exp(-Delta/kT),  D = m/(pi hbar^2).
n: total sheet density, Delta: subband separation, m: in-plane mass,
D: density of states of one subband including spin.
Internal units: meV, nm, K.  A density of 1 nm^-2 equals 1e14 cm^-2.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import expit

MEV = 1e-3 * sc.e
KB = sc.k / MEV                                    # meV/K
HB2_M0 = sc.hbar**2 / sc.m_e / MEV * 1e18          # meV nm^2
COULOMB = sc.e**2 / (4 * np.pi * sc.epsilon_0) / MEV * 1e9   # meV nm

# Rough typical inputs for a CdTe quantum well
mass = 0.10
density = 0.01             # nm^-2
separation = 30.0          # meV
temperatures = [4.2, 77.0, 300.0]
well_width = 15.0          # nm
barrier = 250.0            # meV
spacer = 5.0               # nm, from well edge to donor sheet
outer = 5.0                # nm, from donor sheet to box wall
eps_r = 10.0
gap = 1500.0               # meV
mobility = {77.0: 2.0e4, 300.0: 1.0e3}             # cm^2/(V s)

DOS = mass / (np.pi * HB2_M0)                      # 1/(meV nm^2)
KIN = HB2_M0 / (2 * mass)                          # meV nm^2


def reduced_fermi(nu, delta):
    """ln x from the rationalized root, in logarithms to avoid overflow."""
    log_num = np.log(2) + nu + np.log(-np.expm1(-nu))
    log_s = 0.5 * np.logaddexp(2 * np.log(-np.expm1(-delta)),
                               np.log(4) + nu - delta)
    return log_num - np.logaddexp(np.log1p(np.exp(-delta)), log_s)


def fermi_formula(n, gap12, temp):
    kt = KB * temp
    return kt * reduced_fermi(n / (DOS * kt), gap12 / kt)


def density_quad(mu, bottoms, temp, alpha=0.0):
    """Density from its definition: integral of density of states times f."""
    kt = KB * temp
    total = 0.0
    for bottom in bottoms:
        top = max(mu, bottom) + 45 * kt
        cuts = [bottom, top]
        for point in (mu - 10 * kt, mu, mu + 10 * kt):
            if bottom < point < top:
                cuts.append(point)
        cuts.sort()
        for lo, hi in zip(cuts[:-1], cuts[1:]):
            total += quad(lambda e: (1 + 2 * alpha * e)
                          * expit((mu - e) / kt), lo, hi,
                          epsabs=1e-11, epsrel=1e-11)[0]
    return DOS * total


def fermi_search(n, bottoms, temp, alpha=0.0):
    """Chemical potential by root search on the quadrature density."""
    kt = KB * temp
    return brentq(lambda mu: density_quad(mu, bottoms, temp, alpha) - n,
                  -30 * kt, n / DOS + 10 * kt, xtol=1e-10)


# Density of states from counting plane waves in a periodic square box
side, e_count = 1000.0, 50.0
index = np.arange(-100, 101)
ix, iy = np.meshgrid(index, index)
plane_energy = KIN * (2 * np.pi / side)**2 * (ix**2 + iy**2)
counted_dos = 2 * np.sum(plane_energy < e_count) / side**2 / e_count
assert abs(counted_dos / DOS - 1) < 0.01           # finite-box edge error

# The formula must return the density when put into the definition
worst = 0.0
for temp in temperatures:
    for n in (0.002, 0.005, 0.01, DOS * separation, 0.03):
        mu = fermi_formula(n, separation, temp)
        back = density_quad(mu, [0.0, separation], temp)
        worst = max(worst, abs(back / n - 1))
assert worst < 1e-7

# The second root of the quadratic lies below -1/d
for temp in (77.0, 300.0):
    kt = KB * temp
    d = np.exp(-separation / kt)
    roots = np.sort(np.roots([d, 1 + d, -np.expm1(density / (DOS * kt))]))
    assert roots[0] < -1 / d and roots[1] > 0

# The unrationalized root fails by cancellation in a cold, dilute case
kt = KB * 4.2
d = np.exp(-separation / kt)
grow = np.expm1(0.005 / (DOS * kt))
naive_x = (-(1 + d) + np.sqrt((1 + d)**2 + 4 * d * grow)) / (2 * d)
stable_x = np.exp(fermi_formula(0.005, separation, 4.2) / kt)
assert naive_x == 0.0 and stable_x > 1

# Limits
golden = (1 + np.sqrt(5)) / 2
assert abs(reduced_fermi(300.0, 500.0) - 300) < 1e-9
assert abs(reduced_fermi(900.0, 500.0) - 700) < 1e-9
assert abs(reduced_fermi(200.0, 200.0) - 200 + np.log(golden)) < 1e-9
assert abs(np.exp(reduced_fermi(1e-6, 1.0)) * (1 + np.exp(-1)) / 1e-6
           - 1) < 1e-5
assert abs(reduced_fermi(2.0, 600.0) - np.log(np.expm1(2.0))) < 1e-9
assert abs(reduced_fermi(2.0, 1e-9) - np.log(np.expm1(1.0))) < 1e-7

# Intermediate values and the two derivatives
table = {}
for temp in temperatures:
    kt = KB * temp
    nu, delta = density / (DOS * kt), separation / kt
    d = np.exp(-delta)
    ef = fermi_formula(density, separation, temp)
    x = np.exp(ef / kt)
    s = np.sqrt((1 - d)**2 + 4 * d * np.exp(nu))
    f1, f2 = expit(ef / kt), expit((ef - separation) / kt)
    n1 = density_quad(ef, [0.0], temp)
    n2 = density_quad(ef, [separation], temp)
    assert abs(n1 / (DOS * kt * np.log1p(x)) - 1) < 1e-7
    assert abs(n2 / (DOS * kt * np.log1p(d * x)) - 1) < 1e-6
    step = 0.01 * kt
    slope = (density_quad(ef + step, [0.0, separation], temp)
             - density_quad(ef - step, [0.0, separation], temp)) / (2 * step)
    assert abs(slope / (DOS * (f1 + f2)) - 1) < 1e-4
    assert abs(slope / (DOS * x * s * np.exp(-nu)) - 1) < 1e-4
    sens = f2 / (f1 + f2)
    sens_fd = (fermi_search(density, [0.0, separation + 0.1], temp)
               - fermi_search(density, [0.0, separation - 0.1], temp)) / 0.2
    assert abs(sens_fd - sens) < 1e-4
    single = kt * (nu + np.log(-np.expm1(-nu)))
    table[temp] = [kt, nu, d, np.exp(nu), s, x, ef, n1 * 1e14, n2 * 1e14,
                   f1, f2, slope * 1e17, sens, single]

# Finite well on a grid, with optional Hartree and exchange potentials
half_box = well_width / 2 + spacer + outer
h = 0.1
points = int(round(2 * half_box / h))
z = (np.arange(points) + 0.5) * h - half_box
well = np.where(np.abs(z) < well_width / 2, 0.0, barrier)
distance = np.abs(z[:, None] - z[None, :])
donor_z = well_width / 2 + spacer
sheet = 2 * np.pi * COULOMB / eps_r                # e^2/(2 eps), meV nm
donor_pot = sheet * density / 2 * (np.abs(z - donor_z) + np.abs(z + donor_z))


def levels(potential):
    return eigh_tridiagonal(2 * KIN / h**2 + potential,
                            np.full(points - 1, -KIN / h**2),
                            select='i', select_range=(0, 2))


def self_consistent(temp, exchange):
    """Three-subband Schroedinger-Poisson solution at fixed density."""
    kt = KB * temp
    extra = np.zeros(points)
    for _ in range(200):
        energy, psi = levels(well + extra)
        mu = brentq(lambda m: DOS * kt * np.sum(
            np.logaddexp(0, (m - energy) / kt)) - density,
            energy[0] - 40 * kt, energy[0] + 200 + 10 * kt)
        filling = DOS * kt * np.logaddexp(0, (mu - energy) / kt)
        rho = (psi**2 / h) @ filling               # nm^-3
        hartree = donor_pot - sheet * h * (distance @ rho)
        new = hartree.copy()
        if exchange:
            new -= COULOMB / eps_r * np.cbrt(3 * rho / np.pi)
        change = np.max(np.abs(new - extra))
        if change < 1e-5:
            break
        extra = extra + 0.3 * (new - extra)
    assert change < 1e-5
    assert abs(hartree[0]) < 0.1                   # neutral outside donors
    return energy, mu, well + extra


bare = levels(well)[0]


def matching(e, odd):
    k, kappa = np.sqrt(e / KIN), np.sqrt((barrier - e) / KIN)
    phase = k * well_width / 2
    if odd:
        return k * np.cos(phase) + kappa * np.sin(phase)
    return k * np.sin(phase) - kappa * np.cos(phase)


box_level = KIN * (np.pi / well_width)**2
exact1 = brentq(matching, 1e-6, box_level, args=(False,))
exact2 = brentq(matching, box_level, 4 * box_level, args=(True,))
assert abs((bare[1] - bare[0]) - (exact2 - exact1)) < 0.1   # grid error

alpha = (1 - mass)**2 / gap                        # two-band estimate, 1/meV
neglect = {}
for temp in (77.0, 300.0):
    kt = KB * temp
    e_h, mu_h, pot_h = self_consistent(temp, False)
    e_x, mu_x, pot_x = self_consistent(temp, True)
    sep_h, sep_x = e_h[1] - e_h[0], e_x[1] - e_x[0]
    third = e_x[2] - e_x[0]
    ef = table[temp][6]
    shift3 = fermi_search(density, [0.0, separation, third], temp) - ef
    shift_np = fermi_search(density, [0.0, separation], temp, alpha) - ef
    nc = 2 * (mass * kt / (2 * np.pi * HB2_M0))**1.5          # nm^-3
    outside = np.abs(z) > well_width / 2
    spill = h * np.sum(nc * np.exp((mu_h - pot_h[outside]) / kt))
    width = sc.hbar / (mass * sc.m_e * mobility[temp] * 1e-4) * 1e3
    neglect[temp] = [sep_h, sep_x,
                     fermi_formula(density, sep_h, temp) - ef,
                     fermi_formula(density, sep_x, temp) - ef,
                     third, shift3, shift_np, spill * 1e14,
                     mobility[temp], width]

print(f"mass: {mass:.2f} m0")
print(f"total density n: {density * 1e14:.3e} cm^-2")
print(f"subband separation Delta: {separation:.1f} meV")
print(f"density of states D: {DOS * 1e17:.4e} eV^-1 cm^-2")
print(f"D from counting plane waves: {counted_dos * 1e17:.4e} eV^-1 cm^-2")
print(f"n/D: {density / DOS:.3f} meV")
print(f"second-subband threshold D*Delta: "
      f"{DOS * separation * 1e14:.4e} cm^-2")
print(f"largest relative density error of the inversion: {worst:.1e}")
print(f"ln of golden ratio: {np.log(golden):.5f}")
print(f"cold dilute case, 4.2 K, 5e11 cm^-2: textbook root x = {naive_x:.1f},"
      f" rationalized x = {stable_x:.4e}")
print("columns: " + ", ".join(f"{t:g} K" for t in temperatures))
names = ["kT (meV)", "nu", "d", "exp(nu)", "S", "x", "EF - E1 (meV)",
         "n1 (cm^-2)", "n2 (cm^-2)", "f1", "f2",
         "dn/dEF (eV^-1 cm^-2)", "dEF/dDelta", "one-subband EF - E1 (meV)"]
for row, name in enumerate(names):
    print(f"{name}: " + ", ".join(f"{table[t][row]:.5g}"
                                 for t in temperatures))
print(f"well: width {well_width:.1f} nm, barrier {barrier:.0f} meV, "
      f"relative permittivity {eps_r:.1f}")
print(f"donor spacer {spacer:.1f} nm, barrier beyond donors {outer:.1f} nm")
print(f"band gap for nonparabolicity: {gap / 1000:.2f} eV, "
      f"alpha {alpha * 1000:.3f} eV^-1")
print(f"bare-well separation: {bare[1] - bare[0]:.2f} meV")
print("columns: 77 K, 300 K")
names = ["separation with Hartree (meV)",
         "separation with Hartree and exchange (meV)",
         "EF shift from Hartree separation (meV)",
         "EF shift from Hartree-exchange separation (meV)",
         "third subband above first (meV)",
         "EF shift from third subband (meV)",
         "EF shift from nonparabolic DOS at fixed separation (meV)",
         "classical barrier density, Hartree potential (cm^-2)",
         "rough mobility (cm^2/Vs)", "transport hbar/tau (meV)"]
for row, name in enumerate(names):
    print(f"{name}: " + ", ".join(f"{neglect[t][row]:.4g}"
                                 for t in (77.0, 300.0)))
print("no test failed")
```

Printed output:

```
mass: 0.10 m0
total density n: 1.000e+12 cm^-2
subband separation Delta: 30.0 meV
density of states D: 4.1773e+13 eV^-1 cm^-2
D from counting plane waves: 4.1748e+13 eV^-1 cm^-2
n/D: 23.939 meV
second-subband threshold D*Delta: 1.2532e+12 cm^-2
largest relative density error of the inversion: 8.9e-16
ln of golden ratio: 0.48121
cold dilute case, 4.2 K, 5e11 cm^-2: textbook root x = 0.0, rationalized x = 2.3050e+14
columns: 4.2 K, 77 K, 300 K
kT (meV): 0.36193, 6.6353, 25.852
nu: 66.143, 3.6078, 0.926
d: 1.0037e-36, 0.010876, 0.31334
exp(nu): 5.3128e+28, 36.884, 2.5244
S: 1, 1.6071, 1.9067
x: 5.3128e+28, 27.413, 0.94681
EF - E1 (meV): 23.939, 21.97, -1.4131
n1 (cm^-2): 1e+12, 9.2768e+11, 7.1943e+11
n2 (cm^-2): 806.17, 7.2323e+10, 2.8057e+11
f1: 1, 0.9648, 0.48634
f2: 5.3322e-08, 0.22966, 0.2288
dn/dEF (eV^-1 cm^-2): 4.1773e+13, 4.9897e+13, 2.9874e+13
dEF/dDelta: 5.3322e-08, 0.19227, 0.31994
one-subband EF - E1 (meV): 23.939, 23.756, 10.899
well: width 15.0 nm, barrier 250 meV, relative permittivity 10.0
donor spacer 5.0 nm, barrier beyond donors 5.0 nm
band gap for nonparabolicity: 1.50 eV, alpha 0.540 eV^-1
bare-well separation: 36.49 meV
columns: 77 K, 300 K
separation with Hartree (meV): 27.64, 28.46
separation with Hartree and exchange (meV): 28.6, 28.93
EF shift from Hartree separation (meV): -0.4954, -0.4995
EF shift from Hartree-exchange separation (meV): -0.2837, -0.3441
third subband above first (meV): 87, 87.26
EF shift from third subband (meV): -0.000308, -1.118
EF shift from nonparabolic DOS at fixed separation (meV): -0.3326, -1.336
classical barrier density, Hartree potential (cm^-2): 78.35, 1.855e+09
rough mobility (cm^2/Vs): 2e+04, 1000
transport hbar/tau (meV): 0.5788, 11.58
no test failed
```
